Implicit finite-volume annealing of a dopant with interstitials and vacancies

In a model crystal held for 1 s at a temperature of 0.1 eV (1160.5 K), an implanted dopant gains 4.6 Å² in mean-square depth if the crystal contains no implant damage. With damage that leaves one extra interstitial per dopant atom, it gains about 17000 Å², and half of that gain has occurred after 0.40 ms. What makes the ratio so large, and how can one compute a process that begins with reactions faster than a microsecond and lasts a second, without losing dopant on the way?

**The reactions**

The dopant sits on a lattice site (concentration S, immobile) or moves as an interstitial (M). The other species are self-interstitials (I) and vacancies (V). They react in three ways:

S + I ⇌ M, r₁ = k₁(SI − K₁M)
M + V ⇌ S, r₂ = k₂(MV − K₂S)
I + V ⇌ nothing, r₃ = k₃(IV − I\*V\*)

A star marks the equilibrium value. Charge, electric fields, defect clusters and amorphous layers are left out, and the dopant is dilute. Temperature T is an energy, so Boltzmann's constant is one; the algebra then holds in atomic units as in any consistent set. Numbers are in eV, Å and s.

**One time step by hand**

Take two cells of widths 1 and 2, in scaled units. Cell 1 holds S = 1, I = 1, M = 0, and cell 2 is empty. For this exercise M alone can cross between the cells, and only the first reaction acts. Choose K₁ = 1 and k₁Δt = 1, and let the amount of M crossing in one step be m₁ − m₂, where m₁ and m₂ are the new concentrations of M.

In an implicit step, rates and fluxes are evaluated at the new, unknown state. Let eᵢ = Δt r₁ be the concentration converted from S + I to M in cell i. Then S₁ = I₁ = 1 − e₁ and S₂ = I₂ = −e₂. The balance of M, with each concentration multiplied by its cell width, is

1·(m₁ − e₁) = −(m₁ − m₂)
2·(m₂ − e₂) = m₁ − m₂

and the rate law gives

e₁ = (1 − e₁)² − m₁
e₂ = (−e₂)² − m₂

Newton's method, started from the old state, drops the squares of the changes:

e₁ = 1 − 2e₁ − m₁
e₂ = −m₂

Put e₂ = −m₂ into the second balance: 4m₂ = m₁ − m₂, so m₁ = 5m₂. The first balance gives e₁ = 2m₁ − m₂ = 9m₂. The linearized rate law, 3e₁ = 1 − m₁, becomes 27m₂ = 1 − 5m₂. Hence

m₂ = 1/32, m₁ = 5/32, e₁ = 9/32, S₁ = 23/32, S₂ = 1/32

The dopant content is

1·(23/32 + 5/32) + 2·(1/32 + 1/32) = 28/32 + 4/32 = 1

The dose is exact, although the equations are not yet solved. In cell 1 the true rate law asks for (23/32)² − 5/32 = 369/1024, while e₁ = 288/1024. The mismatch, 81/1024 = (9/32)², is the dropped square. More Newton updates remove it; the dose did not need them.

The cell width did need to be there. If the factor 2 is left out of the balance of cell 2, the same algebra gives m₁ = 3m₂, e₁ = 5m₂ and m₂ = 1/18. The content is then 16/18 + 2·(2/18) = 10/9: one ninth of the dose has been created. What leaves one cell must enter the next as an amount, not as a concentration.

**The equations in general**

Each reaction removes what stands on its left and adds what stands on its right. With diffusion this gives

∂S/∂t = −r₁ + r₂
∂M/∂t = D_M ∂²M/∂x² + r₁ − r₂
∂I/∂t = D_I ∂²I/∂x² − r₁ − r₃
∂V/∂t = D_V ∂²V/∂x² − r₂ − r₃

In S + M the reaction terms cancel. In I + M − V they add up to (−r₁ − r₃) + (r₁ − r₂) + (r₂ + r₃) = 0. Reactions therefore change neither the dopant dose nor the net number of defects.

The constants are not independent. At equilibrium all three rates vanish: SI = K₁M and MV = K₂S. Multiplying these and cancelling SM gives

K₁K₂ = I\*V\*

Suppose K₂ is ten times too large. In a closed uniform box the steady state needs r₁ = r₂ = −r₃, which need not be zero. Let z = IV/(I\*V\*), let K₂ denote the correct value, and let reaction 1 be fast, so that M ≈ SI/K₁ and MV ≈ zK₂S. With a = k₂K₂S and b = k₃I\*V\*, the condition r₂ + r₃ = 0 reads

a(z − 10) + b(z − 1) = 0, so z = (10a + b)/(a + b)

For the box computed here both this formula and the full equations give z = 2.365. The matter flowing round the cycle, relative to the rate 10a at which S breaks up, is (10 − 2.365)/10 = 0.76. (The output labels the rate 10a "forward rate"; it is the reverse rate of reaction 2 as written above.) Such a crystal would circulate for ever without a source of energy. With the correct K₂ the circulation vanishes.

**Finite volumes**

Let cell i have width wᵢ, centre xᵢ and mean concentration uᵢ. Integrating an equation over the cell gives

wᵢ duᵢ/dt = F(left face) − F(right face) + wᵢRᵢ

where R is the reaction term and F the flux towards larger x. Between neighbours,

F = −D(uᵢ₊₁ − uᵢ)/(xᵢ₊₁ − xᵢ)

The same F leaves one cell and enters the next, so it cancels in the sum over cells. The outer faces are closed to dopant, and the deep one is closed to defects as well.

At the surface, I and V exchange with a reservoir at u\*. The outward flux is J = (D/ℓ)(u_s − u\*), where u_s is the value at the surface and ℓ an exchange length. Diffusion through half a cell carries the same flux, J = D(u₀ − u_s)/(w₀/2). Solving each for its concentration difference and adding,

u₀ − u\* = J(ℓ + w₀/2)/D, so J = D(u₀ − u\*)/(ℓ + w₀/2)

This operator was tested on a uniform excess leaving a half-space. Let c be the excess divided by its initial value, so that c = ℓ ∂c/∂x at the surface. The combination v = c − ℓ ∂c/∂x also obeys the diffusion equation, starts at 1 and vanishes at x = 0; hence v = erf(y) with y = x/(2√(Dt)). With h = √(Dt)/ℓ, the bounded solution is

c = erf(y) + E, E = exp(2yh + h²) erfc(y + h)

To check it, differentiate. The derivative of erfc in E gives −exp(−y²)/√(πDt), which cancels the derivative of erf(y), and the exponential gives E/ℓ. So ∂c/∂x = E/ℓ and c − ℓ ∂c/∂x = erf(y), as required. The largest error, relative to the initial excess, falls from 7.7×10⁻⁵ with 80 cells to 1.9×10⁻⁵ with 160. The factor of four shows second order in the cell size.

**The implicit step**

Collect all concentrations in a vector u, and write the cell equations as du/dt = f(u). Backward Euler asks for the root of

G(u) = u − u_old − Δt f(u) = 0

Newton's method solves, with A the Jacobian matrix of f,

(1 − Δt A) δu = −G(u)

and replaces u by u + δu. The reaction part of A follows from

δr₁ = k₁(I δS + S δI − K₁ δM)
δr₂ = k₂(V δM + M δV − K₂ δS)
δr₃ = k₃(V δI + I δV)

If the four unknowns of a cell are stored next to each other, diffusion links places four apart and reactions link places at most three apart. The matrix has four bands on each side of the diagonal, and the work per update grows in proportion to the number of cells.

The result of the hand calculation can now be proved. Let p be the row of weights that forms the dose: p·u = Σwᵢ(Sᵢ + Mᵢ). Because fluxes and reactions cancel, p·f(u) = 0 for every u, and so p·A = 0. Multiplying the Newton equation by p gives

p·δu = −p·(u − u_old)

Hence p·(u + δu) = p·u_old after one full update. The net defect number obeys a similar rule. Its rate of change is the surface flux, which is linear in u, so the linearization leaves nothing out.

In the computed example, one update of a trial step left a relative dose error of 2.2×10⁻¹⁶. The concentrations were still wrong by up to 8.3% of the largest one. A conserved dose thus shows that no dopant is created or lost. It does not show that the defect equations are right, since they do not enter the dose, nor that the step is solved or short enough.

**Free energy**

A second check concerns the direction of the process. Define, for a dilute solution,

Φ = T Σ wᵢ [u ln(u/u_r) − u + u_r]

summed over cells and species. The references u_r are I\*, V\*, any S_r, and M_r = S_r I\*/K₁. The derivative of Φ with respect to a concentration is wᵢμ, with μ = T ln(u/u_r).

Reaction 1 changes Φ at the rate −r₁(μ_S + μ_I − μ_M) per unit length. The references combine to M_r/(S_r I\*) = 1/K₁, so the bracket is T ln[SI/(K₁M)], which has the sign of r₁. The contribution cannot be positive. Reaction 2 works in the same way because M_r V\*/S_r = I\*V\*/K₁ = K₂; this is where the condition on the constants enters. For reaction 3 the bracket is T ln[IV/(I\*V\*)]. Diffusion across a face contributes a negative factor times (uᵢ₊₁ − uᵢ)(μᵢ₊₁ − μᵢ), and surface exchange a negative factor times (u₀ − u\*) ln(u₀/u\*). Neither can be positive.

Φ is convex, so it lies above its tangent at the new state:

Φ_old ≥ Φ_new + Φ′(u_new)·(u_old − u_new)

Since u_new − u_old = Δt f(u_new), this becomes

Φ_new − Φ_old ≤ Δt Φ′(u_new)·f(u_new) ≤ 0

The free energy falls for any step length, provided that the step is solved and all concentrations are positive. Newton's method does not guarantee positivity. It was tested along the run of 800 steps and held, and Φ fell from 0.0513 to 0.0045 eV/Å². The drop is the meaningful number, since S_r shifts both values equally.

**The anneal**

The parameters are round model values. The diffusivities of M, I and V are 1.67×10⁸, 4.54×10⁸ and 6.14×10⁷ Å²/s. The equilibrium concentrations are I\* = 1.89×10⁻¹² and V\* = 1.40×10⁻¹¹ Å⁻³, and K₁ = 1.24×10⁻⁴ Å⁻³. The reactions are limited by diffusion to a capture radius, which k₁/(4πD_I) = 2.853×10¹⁰/(4π × 4.54×10⁸) gives as 5.0 Å.

The dopant dose is 0.01 Å⁻², in a Gaussian profile centred at 300 Å with a standard deviation of 80 Å. Its root-mean-square depth is 310.5 Å, or 310.6 Å as evaluated on the mesh below. Damage adds interstitials of twice that dose with the same profile, and vacancies of an equal dose in a shallower Gaussian. The net defect number is thus 0.01 Å⁻².

The mesh has 160 cells, growing smoothly from 2.1 Å at the surface to 154 Å. An explicit Euler step would at first be limited to 5.1×10⁻⁹ s. Diffusion of I in the smallest cells sets this limit. A uniform mesh of that cell width would give 2w₀²/(4D_I) = 2 × 2.106²/(4 × 4.54×10⁸) = 4.9×10⁻⁹ s, and this limit does not relax as the anneal proceeds. The implicit steps grow smoothly from 2.3×10⁻¹⁰ s to 0.023 s.

The largest relative dose drift in 800 steps is 3.3×10⁻¹⁶. The net defects lost through the surface, 0.010000 Å⁻², balance the change inside to a relative 5×10⁻¹⁶.

**Time-step convergence**

Backward Euler has a leading error proportional to the step. On time meshes with N and 2N steps drawn from the same smooth function,

u(N) = u + C/N + O(1/N²)
u(2N) = u + C/(2N) + O(1/N²)

Twice the second minus the first gives 2u(2N) − u(N) = u + O(1/N²). The weights 2 and −1 add up to one, so the dose survives; positivity is not guaranteed.

The error below is the integrated absolute difference in the dopant profile, relative to the dose. The reference is an adaptive multistep integration on the same spatial mesh.

100 steps: 3.52×10⁻³
200 steps: 1.78×10⁻³
400 steps: 8.99×10⁻⁴
800 steps: 4.51×10⁻⁴
extrapolated from 400 and 800: 3.4×10⁻⁶

The last halving has the ratio 1.99, as first order requires.

This says nothing about the spatial mesh. With 200 steps, the gain in mean-square depth is 16994.3, 16973.0 and 16967.6 Å² for 80, 160 and 320 cells. The differences, 21.3 and 5.3, have the ratio 4.0, so the remaining mesh error at 160 cells is about 5.3 × 4/3 ≈ 7 Å². The extrapolated gain at 160 cells is 16966.6 Å², and the multistep value differs from it by 0.03 Å². The mesh now sets the accuracy. Subtracting its error gives 16966.6 − 7 ≈ 16960, and for this domain the result deserves four digits: 1.696×10⁴ Å². The last two belong to the closed end at L = 5000 Å, which sends the deep interstitials back within the second. A much thicker crystal would still hold a part of the excess at 1 s, of order R/√(πD_I t) ≈ 1% with R ≈ 311 Å, and its gain would be lower by about as much. The root-mean-square depth rises from about 311 to 337 Å (636 bohr).

**Why the damage matters so much**

Multiply the equation for S + M by x² and integrate to the closed end at L. Two integrations by parts, with ∂M/∂x = 0 at both ends, give

d/dt ∫x²(S + M)dx = 2D_M [∫M dx − L M(L)]

Spreading is paid for by mobile dopant alone. Summed over the 800-step run, the right side gives 16964 Å² per dopant atom; the profile itself gives 16968 Å². On an uneven mesh the integration by parts holds only to second order in the cell size.

Without damage, I ≈ I\* and M = qS, with q = I\*/K₁ = 1.52×10⁻⁸. A fraction q/(1 + q) of the dopant is mobile, so

D_eff = D_M q/(1 + q) = 2.54 Å²/s

A dilute run confirms this value. In 1 s the gain should be 2D_eff t = 5.1 Å², but the full dose gives 4.6 Å². A likely reason is that spreading dopant carries interstitials away. Vacancies remove I and M only slowly here: 1/(k₃V\*) = 1/(3.239×10¹⁰ × 1.395×10⁻¹¹) = 2.2 s for I, and 1/(k₂V\*) = 1/(1.435×10¹⁰ × 1.395×10⁻¹¹) = 5.0 s for M. If both reactions are neglected, and the combined flux of I and M has settled to zero, then D_I I + D_M SI/K₁ = D_I I\*, or

I = I\*/[1 + D_M S/(D_I K₁)]

This lies below I\* where the dopant is, which has the right sign; its size was not tested.

With damage, the net excess Q = 0.01 Å⁻² must leave through the surface. The vacancies are shallower than the interstitials, so most of this excess starts deeper than R, the root-mean-square depth of the dopant, and must cross the whole distance R. Carrying it out requires, near that depth, D_I ∫I dt ≈ QR, if I carries most of the flux and its surface value is small. Near local equilibrium M ≈ SI/K₁. If most of the dopant is on lattice sites, and the value of ∫I dt near R is used for the whole profile, the moment identity gives

gain ≈ 2D_M QR/(K₁D_I)
= 2 × 1.67×10⁸ × 0.01 × 310.6/(1.239×10⁻⁴ × 4.54×10⁸)
≈ 1.8×10⁴ Å²

The computed gain is 1.7×10⁴ Å². Such closeness is better than the estimate deserves, but it explains the scale: the gain grows with the number of interstitials that must leave and with the depth of the dopant. Once the excess has left, a longer anneal adds only the slow equilibrium part. The enhancement, 16967/4.616 ≈ 3700, therefore belongs to an anneal of 1 s. In a longer one the equilibrium part keeps growing after the burst has ended, and the ratio falls. Clusters that store interstitials and release them slowly would change the timing, and this model has none.

**At the surface**

Near local equilibrium the dopant flux is −(D_M/K₁) ∂(SI)/∂x. It must vanish at the surface, so

(1/S) ∂S/∂x = −(1/I) ∂I/∂x

Where the surface absorbs interstitials, I rises with depth and S tends to fall: dopant piles up. The relation gives the direction rather than the size of the pile-up. Deeper in the crystal the dopant flux need not vanish, and even at the surface the relation needs local equilibrium, which the immobile S approaches only on the time 1/(k₁I). It fails at the start, before S has adjusted, and again after the excess has left: I is then flat, 1/(k₁I\*) = 1/(2.853×10¹⁰ × 1.888×10⁻¹²) ≈ 19 s, and at 1 s the pile-up is frozen in. For an initially uniform dopant of 10⁻⁶ Å⁻³ with the same damage, the concentration in the first cell, centred about 1 Å below the surface, ends at 2.85 times that at 50 Å. With the surface sealed against defects the ratio is 1, so the sink causes the pile-up. For the implant with the sink, the ratio is 0.71. The implant lies deeper, which raises the value at 50 Å, so a comparison of these two points does not reveal the local slope at the surface.

**The procedure**

1. Choose k₁, k₂, k₃ and K₁, and set K₂ = I\*V\*/K₁.
2. Build one flux per face and divide by the cell width when updating a cell.
3. At each step solve G(u) = 0 for all species together, repeating Newton updates until the changes are small relative to each concentration.
4. Record the dose, the net defects with their surface loss, the smallest concentration and Φ.
5. Double the number of time steps until each change of the result is about half the previous one, then extrapolate.
6. Refine the spatial mesh separately, vary the domain length if a thick crystal is meant, and quote the digits that survive all of these.

The numerical check sets the remaining parameters, among them the domain length L = 5000 Å and the exchange length ℓ = 10 Å of the anneal; its output lists the computed values.

Computed results

```
Temperature as energy: 0.1 eV
Temperature: 1160.5 K
Diffusivity of M: 1.67e+08 angstrom^2/s
Diffusivity of I: 4.54e+08 angstrom^2/s
Diffusivity of V: 6.144e+07 angstrom^2/s
Equilibrium I: 1.888e-12 angstrom^-3
Equilibrium V: 1.395e-11 angstrom^-3
Constant K1: 0.0001239 angstrom^-3
Constant K2: 2.124e-19 angstrom^-3
Rate constant k1: 2.853e+10 angstrom^3/s
Rate constant k2: 1.435e+10 angstrom^3/s
Rate constant k3: 3.239e+10 angstrom^3/s
Dopant dose: 0.01 angstrom^-2
Smallest cell: 2.106 angstrom
Largest cell: 153.8 angstrom
Explicit Euler step limit at start: 5.115e-09 s
First step of 800: 2.329e-10 s
Last step of 800: 0.02276 s
Half-space error, 80 cells: 7.745e-05
Half-space error, 160 cells: 1.936e-05
Circulation/forward rate, right K2: 0.0e+00
Circulation/forward rate, K2 x 10: 0.7635
IV/(I*V*), K2 x 10, computed: 2.365
IV/(I*V*), K2 x 10, predicted: 2.365
One Newton update: relative dose error: 2.2e-16
One Newton update: relative state error: 0.08307
100 steps: gain 16978.98 angstrom^2, profile error 3.516e-03
200 steps: gain 16972.96 angstrom^2, profile error 1.784e-03
400 steps: gain 16969.82 angstrom^2, profile error 8.986e-04
800 steps: gain 16968.22 angstrom^2, profile error 4.510e-04
Error ratio, 400 to 800 steps: 1.992
Extrapolated profile error: 3.42e-06
Extrapolated relative dose drift: 4.4e-16
Mean-square depth gain, extrapolated: 16966.62 angstrom^2
Mean-square depth gain, multistep: 16966.59 angstrom^2
Gain from mobile population, 800 steps: 16964.08 angstrom^2
Time of half the gain: 0.0004042 s
80 cells, 200 steps: gain 16994.30 angstrom^2
160 cells, 200 steps: gain 16972.96 angstrom^2
320 cells, 200 steps: gain 16967.63 angstrom^2
Largest relative dose drift: 3.3e-16
Net defects at start: 0.010000 angstrom^-2
Net defects lost at surface: 0.010000 angstrom^-2
Relative defect balance error: 5.2e-16
Free energy at start: 0.051290 eV/angstrom^2
Free energy at end: 0.004501 eV/angstrom^2
Effective diffusivity, formula: 2.544 angstrom^2/s
Effective diffusivity, dilute run: 2.544 angstrom^2/s
Gain without damage: 4.616 angstrom^2
Enhancement by damage: 3676
Uniform dopant level, pile-up test: 1e-06 angstrom^-3
Uniform: surface/50 angstrom, sink: 2.849
Uniform: surface/50 angstrom, sealed: 1
Implant: surface/50 angstrom, sink: 0.7092
Implant: surface/50 angstrom, sealed: 1
Rms depth at start: 310.56 angstrom
Rms depth at end: 336.77 angstrom
Rms depth at end, converted: 636.40 bohr
```
